# Appendix: Symmetry, positivity and solvability of the linearised collision operator

## 1. Conventions and model

Electrons carry charge $-e$ with $e>0$. The label $k$ runs over the finitely many Bloch states of one spin in a volume $V$; scattering conserves spin, and a factor 2 restores the second spin in the current. The bracket is $(\psi,\chi)=\sum_k\psi_k\chi_k$. With $w_k=-\partial f_0/\partial\varepsilon$, write the distribution as $f=f_0+g$ with $g_k=w_k\varphi_k$, and define $C$ by

$$\left(\frac{\partial f}{\partial t}\right)_{\rm coll}=-C\varphi .$$

A field $E$ along $x$ gives the stationary equation and the conductivity

$$C\varphi=X,\qquad X_k=-eE\,v_x w_k,\qquad \sigma=\frac{2}{VE^2}(X,\varphi).$$

The setting is acoustic-phonon scattering in a model wiring metal. Its assumed parameters are a spherical parabolic band with the free-electron mass $m$, a Fermi wave number $k_F$ of 13 nm⁻¹, a sound velocity $s$ of 4500 m/s, a deformation potential $\Xi$ of 8 eV and a mass density $\rho$ of 9000 kg/m³. Longitudinal phonons have $\omega=sq$ for all $q\le 2k_F$, and each event obeys $k'=k\pm q$ without a reciprocal-lattice vector. Up to Section 5 the phonons are held in equilibrium at temperature $T$.

The largest phonon energy, $2\hbar sk_F$, is below a fiftieth of the Fermi energy, as is $k_BT$ at the temperatures used. The model therefore evaluates $q$, the velocity and the density of states on the Fermi sphere.

Let $W(k\to k')$ be the golden-rule rate with squared matrix element $\Xi^2\hbar q/(2\rho Vs)$, and let

$$P(k,k')=f_0(k)\,[1-f_0(k')]\,W(k\to k').$$

Detailed balance gives $P(k,k')=P(k',k)$. The total weight for leaving $k$ is $\Gamma_k=(1/k_BT)\sum_{k'}P(k,k')$. With $u=(\varepsilon-\mu)/k_BT$, $z=\hbar sq/k_BT$, $\Theta=2\hbar sk_F/k_B$ and $Z=\Theta/T$, the angular integral, for which $\tfrac12\sin\theta\,d\theta=q\,dq/2k_F^2$, yields

$$\frac{\Gamma_k}{w_k}=\frac1{\tau(u)}=B\int_0^Z z^2h(u,z)\,dz,\qquad B=\frac{m\,\Xi^2}{4\pi\hbar^2\rho sk_F}\left(\frac{k_BT}{\hbar s}\right)^3,$$

$$h(u,z)=\frac{2}{e^z-1}+\frac1{e^{z+u}+1}+\frac1{e^{z-u}+1}.$$

## 2. An attempt that is wrong

**This section contains an error, and its conclusions are false.**

Electrons leave $k$ with weight $\Gamma_k$. Those that enter $k$ come from many directions, so their deviations are taken to cancel. What remains is

$$(C\varphi)_k=\Gamma_k\varphi_k .\qquad(\ast)$$

This operator is diagonal with positive entries. Its null space is empty apart from zero, and $C\varphi=X$ has the solution $\varphi=X/\Gamma$ for every $X$. No conservation law can obstruct a stationary current, and the conductivity is

$$\sigma_{\rm out}=\frac{ne^2}{m}\int_{-\infty}^{\infty}\frac{\tau(u)}{4\cosh^2(u/2)}\,du,\qquad n=\frac{k_F^3}{3\pi^2}.$$

At 77 K this gives 8.15 × 10⁸ S/m. The attempt concludes that this is the conductivity of the model metal, and that it stays finite even if electrons and phonons together conserve momentum.

## 3. The symptom and the faulty line

Raise the chemical potential uniformly by $\delta\mu$, without a field. To first order this is $\varphi_k=\delta\mu$. Collisions with phonons move electrons between states and create or destroy none, so $\sum_k(C\varphi)_k$ must vanish. Line $(\ast)$ gives instead

$$\frac{d}{dt}\sum_k g_k=-\delta\mu\sum_k\Gamma_k<0 .$$

The excess electrons disappear at the initial rate

$$\frac1{\tau_N}=\frac{\sum_k\Gamma_k}{\sum_kw_k}=2BJ_3,\qquad J_n=\int_0^Z\frac{z^n\,dz}{4\sinh^2(z/2)},$$

where the energy integral used is

$$\int_{-\infty}^{\infty}\frac{h(u,z)}{4\cosh^2(u/2)}\,du=\frac{z}{2\sinh^2(z/2)} .$$

At 77 K the time $\tau_N$ is 0.304 ps. A uniformly charged piece of the metal would lose its excess electrons in place, with no current to carry them away.

The faulty line is $(\ast)$. It drops the in-scattering term $-(1/k_BT)\sum_{k'}P(k,k')\varphi_{k'}$. For $\varphi=\delta\mu$ that term cancels the out-scattering term completely. For $\varphi\propto k_x$ it is weighted by $\cos\theta$, whose average need not vanish.

## 4. The mended derivation

**The operator.** Write $f=\{\exp[(\varepsilon-\mu-\varphi)/k_BT]+1\}^{-1}$, which agrees with $f_0+w\varphi$ to first order. The net flow from $k$ to $k'$ is then $P(k,k')(\varphi_k-\varphi_{k'})/k_BT$ to first order, so

$$(C\varphi)_k=\frac1{k_BT}\sum_{k'}P(k,k')(\varphi_k-\varphi_{k'}).$$

**Symmetry and positivity.** Multiply by $\psi_k$, sum over $k$, exchange the names $k$ and $k'$, and take half the sum of the two expressions. Because $P$ is symmetric,

$$(\psi,C\varphi)=\frac1{2k_BT}\sum_{k,k'}P(k,k')(\psi_k-\psi_{k'})(\varphi_k-\varphi_{k'}).$$

Exchanging $\psi$ and $\varphi$ leaves the right side unchanged, so $C$ is symmetric. Setting $\psi=\varphi$ gives a sum of non-negative terms, so $(\varphi,C\varphi)\ge0$.

**Null space.** If $C\varphi=0$, each term of $(\varphi,C\varphi)$ vanishes, and $\varphi_k=\varphi_{k'}$ wherever $P(k,k')>0$. Conversely, such a $\varphi$ gives $C\varphi=0$. The null space thus consists of the functions that no collision changes. In the model, absorbing and then emitting phonons of equal $q$ turns $k$ at fixed energy, and single steps change the energy. Chains of collisions therefore join all states, and the null space is the constants: the electron number of one spin is the invariant.

**Solvability.** If $C\varphi=X$ and $C\psi=0$, symmetry gives

$$(\psi,X)=(\psi,C\varphi)=(C\psi,\varphi)=0 .$$

Orthogonality to the null space is necessary. For a finite set of states it is also sufficient, because the range of a real symmetric matrix is the orthogonal complement of its null space. The field term is odd in $k_x$, hence $\sum_kX_k=0$ and a solution exists. It is fixed up to a constant, which the condition $\sum_kw_k\varphi_k=0$ removes.

**A bound on the conductivity.** The Cauchy–Schwarz inequality for the non-negative form, with any trial function $\varphi_0$ for which $(\varphi_0,C\varphi_0)>0$, reads $(\varphi_0,C\varphi)^2\le(\varphi_0,C\varphi_0)(\varphi,C\varphi)$. Since $C\varphi=X$,

$$\sigma\ge\frac{2}{VE^2}\,\frac{(\varphi_0,X)^2}{(\varphi_0,C\varphi_0)} .$$

Take $\varphi_0=k_x$. By isotropy $(k_x-k_x')^2$ averages to $q^2/3$, while $(\varphi_0,X)=-eEVn/2\hbar$. The result is

$$\sigma\ge\sigma_{\rm tr}=\frac{ne^2\tau_{\rm tr}}{m},\qquad \frac1{\tau_{\rm tr}}=\frac{4BJ_5}{Z^2}.$$

The two additional powers of $z$ in $J_5$, compared with $J_3$, come from $1-\cos\theta=q^2/2k_F^2=2z^2/Z^2$.

## 5. When a momentum is conserved

Now let the phonons leave equilibrium, with occupation $N=N_0+N_0(N_0+1)\chi_q/k_BT$, and let $k$ run over both spins. An absorption $k+q\to k'$ and its reverse have the same equilibrium rate $Q$. Linearising their difference gives the net flow $Q(\varphi_k+\chi_q-\varphi_{k'})/k_BT$. For $\Phi=(\varphi,\chi)$ and $\Psi=(\psi,\eta)$ the form becomes

$$(\Psi,C\Phi)=\frac1{k_BT}\sum_{\rm events}Q\,(\psi_k+\eta_q-\psi_{k'})(\varphi_k+\chi_q-\varphi_{k'}),$$

where each absorption and its reverse count as one event. It is again symmetric and non-negative. Since every event has $k'=k+q$, the vector $\Psi=(k_x,q_x)$ lies in the null space, provided that no other process removes phonon momentum. With $X=(-eEv_xw,0)$ its overlap with the drive is

$$(\Psi,X)=-\frac{eEnV}{\hbar}\ne0 ,$$

so $C\Phi=X$ has no solution.

To see what this means for the conductivity, let the field grow as $e^{\lambda t}$ with $\lambda>0$. Then $(\lambda M+C)\Phi=X$, where $M$ is diagonal with entries $w_k$ and $N_0(N_0+1)/k_BT$. The Cauchy–Schwarz inequality for $\lambda M+C$, together with $C\Psi=0$, gives

$$\sigma(\lambda)=\frac{(X,\Phi)}{VE^2}\ge\frac{e^2n^2V}{\hbar^2\,\lambda\,(\Psi,M\Psi)} .$$

The right side diverges as $\lambda\to0$, so the stationary conductivity is infinite. Line $(\ast)$ misses this, because it returns the same finite $\sigma_{\rm out}$ whether the phonons are in equilibrium or not.

## 6. Size of the error

Return to phonons in equilibrium, where the conductivity of the model is finite. The last column is a lower bound on the factor by which the attempt underestimates it.

| $T$ (K) | $\tau_N$ (ps) | $\sigma_{\rm out}$ (S/m) | $\sigma_{\rm tr}$ (S/m) | $\sigma_{\rm tr}/\sigma_{\rm out}$ |
|---|---|---|---|---|
| 20 | 17.3 | 4.65 × 10¹⁰ | 2.09 × 10¹² | 45.1 |
| 77 | 0.304 | 8.15 × 10⁸ | 2.54 × 10⁹ | 3.12 |
| 300 | 0.0116 | 2.56 × 10⁷ | 2.75 × 10⁷ | 1.07 |

For $T\ll\Theta$ the upper limit $Z$ may be replaced by infinity, and $J_5\to5!\,\zeta(5)$. Then $\sigma_{\rm out}\propto T^{-3}$ and $\sigma_{\rm tr}\propto T^{-5}$, so the bound on the error factor grows as $T^{-2}$. Phonons of small $q$ empty a state without turning the electron far, and $(\ast)$ counts each such event as a full loss of current.

For $T\gg\Theta$, $h\to2/z$ and the weight of the angles becomes $z\,dz$. Then

$$\int_0^Z z\left(1-\frac{2z^2}{Z^2}\right)dz=0,$$

so in-scattering drops out for $\varphi\propto k_x$, and both treatments give the relaxation rate $BZ^2$. The conductivity then comes out right in this limit, but the number of electrons still decays at the rate $BZ^2$. A correct current is therefore no proof that the collision operator conserves particles; the test is $C\,1=0$.